**Numerical study of random-bond creep of a ferroelectric domain line**

The program examines $\ln(v/v_0)=-(CU_c/kT)(E_c/E)^{1/4}$, where $v$ is the wall velocity, $v_0$ its prefactor, $U_c$ the pinning energy, $E_c$ the depinning field scale, $E$ the driving field (the part that favours one domain) and $C$ a coefficient of order one. It asserts symbolically that the free-energy equation follows from the transfer equation and that a Brownian profile is stationary. Zero-temperature lattice lines give a roughness exponent of 0.668, an energy-fluctuation exponent of 0.352 and a displacement-cost exponent of 0.372, each asserted to lie near its scaling value within a stated tolerance. Maximizing the fitted lattice cost minus field work gives a creep exponent of 0.287, above 1/4 but within the asserted tolerance of 0.08. The displacement cost is a lower bound, so the barrier hypothesis is supported but not proved. Further assertions compare the nucleus formulas with numerical maximization and the activated escape time with a first-passage integral. For the 3 nm model film at 300 K, the output gives $U_c=0.515$ eV, $E_c=0.095$ MV/cm and a velocity of about 0.7 nm/s at 0.002 MV/cm. It also sizes imperfect screening, random fields, electrode mismatch and lattice pinning.

## Check in Python

```python
"""
Creep of a one-dimensional ferroelectric domain wall with random-bond disorder.
Result under test: ln(v/v0) = -(Uc/kT) * C * (Ec/E)**(1/4),
C = (4/5)*5**(-1/4) when all scaling amplitudes are set to one.
Symbols: v wall velocity, v0 prefactor, kT thermal energy,
E driving field (the part that favours one domain),
Lc Larkin length, Uc = tension*xi**2/Lc pinning energy, xi disorder length,
Ec = Uc/(2*P*h*xi*Lc) depinning field scale, P polarization, h film thickness.
A line segment of length L wanders by u = xi*(L/Lc)**(2/3).
Internal units: nm, eV, V, elementary charge.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(20)

# --- Symbolic test: free energy of a line in a random potential ---
x, z = sp.symbols("x z", real=True)
temp, tens, dis = sp.symbols("temp tens dis", positive=True)
Z = sp.Function("Z")(x, z)
V = sp.Function("V")(x, z)
F = -temp * sp.log(Z)
transfer = temp / (2 * tens) * sp.diff(Z, x, 2) - V * Z / temp
left_side = sp.diff(F, z).subs(sp.diff(Z, z), transfer)
right_side = (temp / (2 * tens) * sp.diff(F, x, 2)
              - sp.diff(F, x)**2 / (2 * tens) + V)
assert sp.simplify(left_side - right_side) == 0

# --- Symbolic test: Brownian profile is stationary (periodic lattice) ---
sites = 5
height = sp.symbols("f0:5", real=True)
slope = [height[i] - height[i - 1] for i in range(sites)]
variance_rate = dis * tens / temp
log_weight = -sum(s**2 for s in slope) / (2 * variance_rate)
residual = 0
for i in range(sites):
    a, b = slope[i], slope[(i + 1) % sites]
    drift = temp / (2 * tens) * (b - a) - (a*a + a*b + b*b) / (6 * tens)
    grad = sp.diff(log_weight, height[i])
    residual += -sp.diff(drift, height[i]) - drift * grad
    residual += dis / 2 * (sp.diff(grad, height[i]) + grad**2)
assert sp.expand(residual) == 0

# --- Zero-temperature lattice line: optimal paths from a fixed end ---
# Site energies are minus exponential variates; gain = minus path energy.
sizes = [64, 128, 256, 512, 1024]
samples = 600
gain = np.zeros((sizes[-1] + 3, samples))
gain[1] = rng.standard_exponential(samples)
wander, energy_std, lift = [], [], []
for n in range(1, sizes[-1] + 1):
    new = np.maximum(gain[0:n + 1], gain[1:n + 2])
    new += rng.standard_exponential((n + 1, samples))
    gain[1:n + 2] = new
    if n in sizes:
        # Join two half-lines at a common midpoint; both outer ends fixed.
        energy = -(new + np.roll(new, 1, axis=1))
        best = np.argmin(energy, axis=0)
        wander.append(np.sqrt(np.mean((best - n / 2)**2)))
        energy_std.append(np.std(new[n // 2]))
        shift = int(round(n**(2 / 3)))
        # Every move of the midpoint by this shift must pay at least this.
        cost = [energy[b:min(b + shift, n) + 1, j].max() - energy[b, j]
                for j, b in enumerate(best)]
        lift.append(np.mean(cost))
log_n = np.log(sizes)
zeta_fit = np.polyfit(log_n, np.log(wander), 1)
theta_fit = np.polyfit(log_n, np.log(energy_std), 1)
# The smallest size is left out: its displacement is too near the cone edge.
lift_fit = np.polyfit(log_n[1:], np.log(lift[1:]), 1)
centre = sizes[-1] // 2
strip = new[centre - 32:centre + 33]
lag_var = []
for lag in (4, 16):
    step = strip[lag:] - strip[:-lag]
    lag_var.append(np.mean(np.var(step, axis=1)))
profile_power = np.log(lag_var[1] / lag_var[0]) / np.log(4)
# Tolerances cover sampling noise and finite-length corrections.
assert abs(zeta_fit[0] - 2 / 3) < 0.05, zeta_fit
assert abs(theta_fit[0] - 1 / 3) < 0.05, theta_fit
assert abs(lift_fit[0] - 1 / 3) < 0.08, lift_fit
assert abs(profile_power - 1) < 0.10, profile_power

# Maximize the measured cost minus field work, using the fitted exponents.
# The cost was measured for a midpoint shift set by the 2/3 law.
length_grid = np.geomspace(1, 1e6, 20001)
measured_cost = np.exp(np.polyval(lift_fit, np.log(length_grid)))
measured_area = length_grid * np.exp(
    np.polyval(zeta_fit, np.log(length_grid)))
peak = [np.max(measured_cost - f * measured_area) for f in (2e-3, 2e-4)]
lattice_creep = np.log(peak[1] / peak[0]) / np.log(10)
assert abs(lattice_creep - 0.25) < 0.08, lattice_creep

# --- Activation: exact first-passage integral against the Kramers rate ---
coord = np.linspace(-1.0, 1.45, 40001)
shape = 3 * coord**2 - 2 * coord**3
activation_error = []
for beta in (20.0, 30.0):
    inner = cumulative_trapezoid(np.exp(-beta * shape), coord, initial=0)
    passage = trapezoid(np.exp(beta * shape) * inner, coord)
    kramers = np.log(2 * np.pi / (6 * beta)) + beta
    activation_error.append(np.log(passage) - kramers)
assert max(abs(e) for e in activation_error) < 0.05, activation_error

# --- Film example: rough typical inputs ---
charge = const.e
surface_unit = 1e-18 / charge       # J/m2 to eV/nm2, and C/m2 to e/nm2
field_unit = 0.1                    # MV/cm to V/nm
eps0 = const.epsilon_0 * 1e-9 / charge
thickness = 3.0
polarization_uC = 40.0
wall_energy_SI = 0.10
xi = 1.0
disorder_ratio = 0.25
temperature = 300.0
attempt_rate = 1e12
polarization = polarization_uC * 0.01 * surface_unit
wall_energy = wall_energy_SI * surface_unit
tension = wall_energy * thickness
patch_rms = disorder_ratio * wall_energy
strength = patch_rms**2 * xi**3 * thickness
kT = const.k * temperature / charge
v0 = xi * attempt_rate

# Random sum over independent square patches against the pinning estimate.
patches = rng.uniform(-1, 1, (6000, int(thickness / xi) * 40))
sum_std = np.std(patches.sum(axis=1)) * np.sqrt(3) * patch_rms * xi**2
assert abs(sum_std / np.sqrt(strength * 40) - 1) < 0.05


def larkin(line_tension):
    return (line_tension**2 * xi**5 / strength)**(1 / 3)


def wandering(length, line_tension):
    return xi * (length / larkin(line_tension))**(2 / 3)


def nucleus(field, line_tension):
    """Numerical maximum of elastic cost minus field work; field in V/nm."""
    force = 2 * polarization * field * thickness

    def minus_energy(log_length):
        length = np.exp(log_length)
        u = wandering(length, line_tension)
        return -(line_tension * u**2 / length - force * length * u)

    found = minimize_scalar(minus_energy, bounds=(-8, 25),
                            method="bounded", options={"xatol": 1e-10})
    return np.exp(found.x), -found.fun


Lc = larkin(tension)
Lc_root = brentq(lambda L: tension * xi**2 / L
                 - np.sqrt(strength * L / xi), 1e-3, 1e4)
assert abs(Lc_root / Lc - 1) < 1e-8
Uc = tension * xi**2 / Lc
assert abs((strength * tension / Uc) / (Uc**2 / xi) - 1) < 1e-10
wall_larkin = xi / disorder_ratio
assert thickness < wall_larkin and thickness < Lc
Ec = Uc / (xi * Lc) / (2 * polarization * thickness)
C = 0.8 * 5**(-0.25)
for ratio in (1e-4, 1e-3, 1e-2, 5e-2):
    length, barrier = nucleus(ratio * Ec, tension)
    assert abs(barrier / (C * Uc * ratio**(-0.25)) - 1) < 1e-7
    assert abs(length / (Lc * (5 * ratio)**(-0.75)) - 1) < 1e-4
    work = (2 * polarization * ratio * Ec * thickness
            * length * wandering(length, tension))
    assert abs(work / barrier - 0.25) < 1e-4

fields = [0.0005, 0.001, 0.002, 0.005]
rows = []
for field in fields:
    length, barrier = nucleus(field * field_unit, tension)
    rows.append((field, length, wandering(length, tension), barrier,
                 barrier / kT, v0 * np.exp(-barrier / kT)))
creep_constant = C * Uc / kT * (Ec / field_unit)**0.25

# --- Size of neglected effects at the reference field ---
ref_field, ref_length, ref_u, ref_barrier = rows[2][:4]
ref_V_nm = ref_field * field_unit
ref_work = 2 * polarization * ref_V_nm * thickness * ref_length * ref_u
assert ref_length > thickness and ref_work > kT and ref_barrier > 10 * kT

# Electrodes at an effective gap; sharp wall between +P and -P.
gap, eps_par, eps_perp = 0.005, 100.0, 100.0


def stray_energy(q):
    k = q * np.sqrt(eps_perp / eps_par)
    inside = np.sqrt(eps_par * eps_perp) / np.tanh(k * thickness / 2)
    return polarization**2 / (eps0 * q * (1 / np.tanh(q * gap) + inside))


# Uniform film: field in film and gaps at zero total voltage.
film_field = polarization / (eps0 * (eps_par + thickness / (2 * gap)))
uniform_energy = polarization * film_field * thickness / 2
assert abs(stray_energy(1e-4) / uniform_energy - 1) < 1e-5
integral = quad(lambda s: (uniform_energy - stray_energy(np.exp(s)))
                * np.exp(-s), np.log(1e-3), np.log(1e4), limit=200)[0]
stray_shift = -4 / np.pi * integral
assert tension + stray_shift > 0
dressed_barrier = nucleus(ref_V_nm, tension + stray_shift)[1]

# Random-field strength whose energy equals the elastic cost of the nucleus.
random_field = (ref_barrier + ref_work) / (
    2 * polarization * np.sqrt(xi**3 * thickness * ref_length * ref_u))
lattice_step, lattice_share = 0.4, 0.02
kink = quad(lambda u: np.sqrt(2 * tension * lattice_share * tension)
            * np.sin(np.pi * u / lattice_step), 0, lattice_step)[0]

print(f"Lattice roughness exponent: {zeta_fit[0]:.3f} (1)")
print(f"Lattice energy-fluctuation exponent: {theta_fit[0]:.3f} (1)")
print(f"Lattice displacement-cost exponent: {lift_fit[0]:.3f} (1)")
print(f"Lattice profile-variance exponent: {profile_power:.3f} (1)")
print(f"Creep exponent from lattice laws: {lattice_creep:.3f} (1)")
print(f"Lattice samples: {samples}; longest half-line: {sizes[-1]} steps")
print("Activation ln-time errors at U/kT=20,30: "
      f"{activation_error[0]:.4f}, {activation_error[1]:.4f} (1)")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Polarization: {polarization_uC:.0f} uC/cm2")
print(f"Wall energy: {wall_energy_SI:.2f} J/m2 = {wall_energy:.3f} eV/nm2")
print(f"Disorder length: {xi:.1f} nm")
print(f"Relative wall-energy disorder: {disorder_ratio:.2f} (1)")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Attempt rate: {attempt_rate:.1e} 1/s; v0: {v0:.1e} nm/s")
print(f"Line tension: {tension:.3f} eV/nm")
print(f"Disorder strength Delta: {strength:.4f} eV2")
print(f"Line Larkin length Lc: {Lc:.3f} nm")
print(f"Two-dimensional wall Larkin length without bound charge: {wall_larkin:.2f} nm")
print(f"Pinning energy Uc: {Uc:.4f} eV; Uc/kT: {Uc / kT:.2f}")
print(f"Depinning field scale Ec: {Ec / field_unit:.4f} MV/cm")
print(f"Nucleus coefficient C: {C:.4f} (1)")
print(f"Creep constant B: {creep_constant:.3f} (MV/cm)^(1/4)")
for field, length, u, barrier, reduced, velocity in rows:
    print(f"E={field:.4f} MV/cm: L*={length:.2f} nm, u*={u:.2f} nm")
    print(f"  U*={barrier:.4f} eV, U*/kT={reduced:.2f}, "
          f"v={velocity:.2e} nm/s")
print(f"Reference field for the checks below: {ref_field:.4f} MV/cm")
print(f"Field work at nucleus: {ref_work:.4f} eV")
print(f"Backward/forward hop ratio for twice this work: {np.exp(-2 * ref_work / kT):.1e} (1)")
print(f"Nucleus slope u*/L*: {ref_u / ref_length:.3f} (1)")
print(f"Effective electrode gap: {gap:.3f} nm")
print(f"Film permittivities along, across P: {eps_par:.0f}, {eps_perp:.0f}")
print(f"Stray-field tension shift: {stray_shift:.3f} eV/nm "
      f"({100 * stray_shift / tension:.1f} %)")
print(f"Barrier with shifted tension: {dressed_barrier:.4f} eV")
print("Velocity factor from shifted tension: "
      f"{np.exp((ref_barrier - dressed_barrier) / kT):.2f} (1)")
print(f"Random field matching elastic cost: "
      f"{random_field / field_unit:.4f} MV/cm")
print(f"Electrode mismatch equal to drive: "
      f"{1000 * ref_V_nm * thickness:.3f} mV")
print(f"Lattice step: {lattice_step:.1f} nm; lattice barrier share: "
      f"{lattice_share:.2f} (1)")
print(f"Kink-pair energy: {2 * kink:.4f} eV = {2 * kink / kT:.2f} kT")
print("Velocity factor for 20 % higher barrier: "
      f"{np.exp(-0.2 * ref_barrier / kT):.2e} (1)")
print("tests ok")
```

Running it gives:

```
Lattice roughness exponent: 0.668 (1)
Lattice energy-fluctuation exponent: 0.352 (1)
Lattice displacement-cost exponent: 0.372 (1)
Lattice profile-variance exponent: 0.915 (1)
Creep exponent from lattice laws: 0.287 (1)
Lattice samples: 600; longest half-line: 1024 steps
Activation ln-time errors at U/kT=20,30: 0.0147, 0.0096 (1)
Film thickness: 3.0 nm
Polarization: 40 uC/cm2
Wall energy: 0.10 J/m2 = 0.624 eV/nm2
Disorder length: 1.0 nm
Relative wall-energy disorder: 0.25 (1)
Temperature: 300 K; kT: 0.02585 eV
Attempt rate: 1.0e+12 1/s; v0: 1.0e+12 nm/s
Line tension: 1.872 eV/nm
Disorder strength Delta: 0.0730 eV2
Line Larkin length Lc: 3.634 nm
Two-dimensional wall Larkin length without bound charge: 4.00 nm
Pinning energy Uc: 0.5152 eV; Uc/kT: 19.93
Depinning field scale Ec: 0.0946 MV/cm
Nucleus coefficient C: 0.5350 (1)
Creep constant B: 5.914 (MV/cm)^(1/4)
E=0.0005 MV/cm: L*=55.47 nm, u*=6.15 nm
  U*=1.0224 eV, U*/kT=39.55, v=6.67e-06 nm/s
E=0.0010 MV/cm: L*=32.98 nm, u*=4.35 nm
  U*=0.8597 eV, U*/kT=33.26, v=3.61e-03 nm/s
E=0.0020 MV/cm: L*=19.61 nm, u*=3.08 nm
  U*=0.7229 eV, U*/kT=27.96, v=7.16e-01 nm/s
E=0.0050 MV/cm: L*=9.86 nm, u*=1.95 nm
  U*=0.5749 eV, U*/kT=22.24, v=2.19e+02 nm/s
Reference field for the checks below: 0.0020 MV/cm
Field work at nucleus: 0.1807 eV
Backward/forward hop ratio for twice this work: 8.5e-07 (1)
Nucleus slope u*/L*: 0.157 (1)
Effective electrode gap: 0.005 nm
Film permittivities along, across P: 100, 100
Stray-field tension shift: -0.310 eV/nm (-16.6 %)
Barrier with shifted tension: 0.6910 eV
Velocity factor from shifted tension: 3.45 (1)
Random field matching elastic cost: 0.1345 MV/cm
Electrode mismatch equal to drive: 0.600 mV
Lattice step: 0.4 nm; lattice barrier share: 0.02 (1)
Kink-pair energy: 0.1907 eV = 7.38 kT
Velocity factor for 20 % higher barrier: 3.72e-03 (1)
tests ok
```
